# How a Doping Error Creates Negative Interface-State Densities in Terman Analysis: a program that tests the result

```python
"""
Result under test: a state-free MOS capacitor in depletion, analysed by the
Terman method with doping (1+d)*N instead of N, returns the interface
capacitance -d/(1+d)*(Cox+Cs), which is -d*(Cox+Cs) to first order in d.

Symbols: psi = band bending (V), u = psi/(kT/q), Cox = oxide capacitance,
Cs = silicon capacitance, Cit = interface-state capacitance (all F/cm2),
N = acceptor density (cm^-3), VG = gate voltage from flat band (V).
High-frequency data are generated with interface charge frozen during the
small signal, but in equilibrium with the slow gate sweep.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
temperature = 300.0
vt = const.k * temperature / q          # V
eps_si = 11.7 * eps0
eps_ox = 3.9 * eps0
doping = 1.0e16
t_ox_nm = 10.0
cox = eps_ox / (t_ox_nm * 1e-7)
d_example = 0.05
psi_main = 0.35


def root(f, low, high):
    return brentq(f, low, high, xtol=1e-15, rtol=1e-15)


def derivative(f, x, h=1e-3):
    """Fourth-order central difference."""
    return (8 * (f(x + h) - f(x - h)) - (f(x + 2*h) - f(x - 2*h))) / (12*h)


def reduced_field(u):
    return np.sqrt(2 * (u + np.expm1(-u)))


def reduced_capacitance(u):
    return -np.expm1(-u) / reduced_field(u)


def silicon_charge(psi):
    return np.sqrt(q * eps_si * doping * vt) * reduced_field(psi / vt)


def silicon_capacitance(psi, density):
    return np.sqrt(q * eps_si * density / vt) * reduced_capacitance(psi / vt)


def gate_voltage(psi, cit=0.0):
    return psi + (silicon_charge(psi) + cit * psi) / cox


def measured_capacitance(vg, cit=0.0):
    """Derivative of gate charge at frozen interface charge."""
    psi_static = root(lambda p: gate_voltage(p, cit) - vg, 1e-5, 3.0)
    frozen = cit * psi_static

    def gate_charge(v):
        psi = root(lambda p: p + (silicon_charge(p) + frozen) / cox - v,
                   1e-5, 3.0)
        return cox * (v - psi)
    return derivative(gate_charge, vg)


def terman(vg, d, cit=0.0, cox_used=cox):
    """Return the extracted interface capacitance and band bending."""
    def extracted_cs(v):
        c = measured_capacitance(v, cit)
        return c * cox_used / (cox_used - c)

    def extracted_psi(v):
        cs = extracted_cs(v)
        scale = np.sqrt(q * eps_si * doping * (1 + d) / vt)
        return vt * root(lambda u: reduced_capacitance(u) - cs / scale,
                         1e-3, 100.0)
    slope = derivative(extracted_psi, vg)
    return cox_used * (1 / slope - 1) - extracted_cs(vg), extracted_psi(vg)


# Poisson equation solved as a boundary-value problem (length in Debye units)
def poisson_surface_field(u_surface):
    x = np.linspace(0, 25, 500)
    width = np.sqrt(2 * u_surface)
    ramp = np.clip(1 - x / width, 0, None)
    guess = np.array([u_surface * ramp**2, -2 * u_surface * ramp / width])
    sol = solve_bvp(lambda s, y: np.array([y[1], -np.expm1(-y[0])]),
                    lambda a, b: np.array([a[0] - u_surface, b[0]]),
                    x, guess, tol=1e-8, max_nodes=50000)
    assert sol.success
    return -sol.y[1, 0]


for u_test in (4.0, 13.5):
    field = poisson_surface_field(u_test)
    assert abs(field / reduced_field(u_test) - 1) < 1e-5
    cap = (poisson_surface_field(u_test + 0.01)
           - poisson_surface_field(u_test - 0.01)) / 0.02
    assert abs(cap / reduced_capacitance(u_test) - 1) < 2e-4

# Main result at the example point
cs_main = silicon_capacitance(psi_main, doping)
total = cox + cs_main
vg_main = gate_voltage(psi_main)
c_main = measured_capacitance(vg_main)
depletion_cs = np.sqrt(q * eps_si * doping / (2 * (psi_main - vt)))
assert abs(depletion_cs / cs_main - 1) < 1e-4
baseline, _ = terman(vg_main, 0.0)
assert abs(baseline) < 1e-5 * total
cit_plus, psi_plus = terman(vg_main, d_example)
cit_minus, _ = terman(vg_main, -d_example)
formula_plus = -d_example / (1 + d_example) * total
formula_minus = d_example / (1 - d_example) * total
# tolerance covers the majority-carrier tail, of relative order u^2 exp(-u)
assert abs(cit_plus / formula_plus - 1) < 1e-3
assert abs(cit_minus / formula_minus - 1) < 1e-3
psi_formula = vt + (1 + d_example) * (psi_main - vt)
assert abs(psi_plus - psi_formula) < 1e-5

# The remainder beyond -d*(Cox+Cs) must be of second order
psi_deep = 0.45
total_deep = cox + silicon_capacitance(psi_deep, doping)
remainders = [terman(gate_voltage(psi_deep), s)[0] / total_deep + s
              for s in (0.02, 0.04)]
remainder_ratio = remainders[1] / remainders[0]
assert 3.8 < remainder_ratio < 4.0

# Slope of 1/C^2 and the small effect of an error in Cox, both at psi_main;
# the hole tail makes both deviations larger towards flat band
slope_c2 = derivative(lambda v: measured_capacitance(v)**-2, vg_main)
doping_from_slope = 2 / (q * eps_si * slope_c2)
assert abs(doping_from_slope / doping - 1) < 1e-3
cit_wrong_cox, _ = terman(vg_main, 0.0, cox_used=1.05 * cox)
assert abs(cit_wrong_cox) < 1e-4 * total

# Capacitor with real states
true_dit = 1.0e11
true_cit = q * true_dit
cit_real, _ = terman(gate_voltage(psi_main, true_cit), d_example, true_cit)
formula_real = (true_cit - d_example * total) / (1 + d_example)
assert abs(cit_real - formula_real) < 2e-3 * d_example * total
cit_real_ok, _ = terman(gate_voltage(psi_main, true_cit), 0.0, true_cit)
assert abs(cit_real_ok / true_cit - 1) < 1e-3

# First-order coefficient at any band bending
mp.mp.dps = 30


def coefficient(u):
    def g(x):
        return (1 - mp.exp(-x)) / mp.sqrt(2 * (x - 1 + mp.exp(-x)))
    u = mp.mpf(float(u))
    return float((g(u) * mp.diff(g, u, 2) / mp.diff(g, u)**2 - 1) / 2)


flat_band_coefficient = coefficient(1e-3)
assert abs(flat_band_coefficient - 0.25) < 2e-3
scan = []
for psi in (0.05, 0.10, 0.20, 0.35, 0.50):
    vg = gate_voltage(psi)
    cs = silicon_capacitance(psi, doping)
    odd_part = (terman(vg, 0.01)[0] - terman(vg, -0.01)[0]) / 0.02
    kappa = coefficient(psi / vt)
    assert abs(-odd_part / (cox + cs) - kappa) < 2e-3
    scan.append((psi, cs, kappa, terman(vg, d_example)[0] / q))

# Graded doping: 10 percent dip at the interface, decaying over 100 nm.
# A sharp depletion edge is assumed; the hole tail makes the false density
# about 15 percent larger in magnitude.
dip, decay = 0.10, 1.0e-5


def profile(x):
    return doping * (1 - dip * np.exp(-x / decay))


def graded_gate_voltage(w):
    charge = q * quad(profile, 0, w, epsrel=1e-12)[0]
    bending = q / eps_si * quad(lambda x: x * profile(x), 0, w,
                                epsrel=1e-12)[0]
    return bending + charge / cox


width = eps_si / cs_main
step = 1e-3 * width
dv_dw = derivative(graded_gate_voltage, width, step)
dpsi_dw = derivative(lambda w: q * doping * w**2 / (2 * eps_si), width, step)
cit_graded = cox * (dv_dw / dpsi_dw - 1) - cs_main
formula_graded = total * (profile(width) / doping - 1)
assert abs(cit_graded / formula_graded - 1) < 1e-4

# Size of neglected effects (rough silicon parameters at 300 K)
n_i, n_v, boron_depth = 1.0e10, 3.0e19, 0.045
psi_top = 0.50
n_surface = n_i**2 / doping * np.exp(psi_top / vt)
minority_dit = eps_si * n_surface / silicon_charge(psi_top)
ratio = 4 * doping / n_v * np.exp(boron_depth / vt)
ionized = (-1 + np.sqrt(1 + 4 * ratio)) / (2 * ratio)
degeneracy = doping / n_v / 2**1.5
field_ox = silicon_charge(psi_top) / eps_ox / 1e6
field_si = silicon_charge(psi_top) / eps_si / 1e6
assert minority_dit < 0.01 * abs(cit_plus / q)

print(f"Temperature: {temperature:.0f} K; kT/q: {vt*1e3:.3f} mV")
print(f"Relative permittivity Si, SiO2: {eps_si/eps0:.1f}, {eps_ox/eps0:.1f}")
print(f"True doping N: {doping:.2e} cm^-3")
print(f"Assumed doping: {doping*(1+d_example):.3e} cm^-3; d = {d_example}")
print(f"Oxide thickness: {t_ox_nm:.1f} nm; Cox: {cox*1e9:.2f} nF/cm2")
print(f"Band bending psi: {psi_main:.3f} V; u = {psi_main/vt:.2f}")
print(f"Gate voltage from flat band: {vg_main:.4f} V")
print(f"Measured C: {c_main*1e9:.3f} nF/cm2")
print(f"Cs: {cs_main*1e9:.3f} nF/cm2; depletion width: {width*1e7:.1f} nm")
print(f"Cs, depletion formula: {depletion_cs*1e9:.3f} nF/cm2")
print(f"Cox+Cs: {total*1e9:.2f} nF/cm2")
print(f"Extracted psi: {psi_plus:.5f} V; formula: {psi_formula:.5f} V")
print(f"Returned Cit, d=+0.05: {cit_plus*1e9:.3f} nF/cm2")
print(f"Formula -d/(1+d)(Cox+Cs): {formula_plus*1e9:.3f} nF/cm2")
print(f"First order -d(Cox+Cs): {-d_example*total*1e9:.3f} nF/cm2")
print(f"Returned Dit, d=+0.05: {cit_plus/q:.3e} cm^-2 eV^-1")
print(f"First-order Dit: {-d_example*total/q:.3e} cm^-2 eV^-1")
print(f"Returned Cit, d=-0.05: {cit_minus*1e9:.3f} nF/cm2")
print(f"Returned Dit, d=-0.05: {cit_minus/q:.3e} cm^-2 eV^-1")
print(f"Remainder ratio when d doubles (0.02 to 0.04): {remainder_ratio:.3f}")
print(f"d giving |Dit error| 1e10 cm^-2 eV^-1: {100*q*1e10/total:.3f} %")
print(f"Doping from 1/C^2 slope: {doping_from_slope:.4e} cm^-3")
print(f"False Dit, Cox 5% high, d=0: {abs(cit_wrong_cox/q):.1e} cm^-2 eV^-1")
print(f"True Dit in second device: {true_dit:.2e} cm^-2 eV^-1")
print(f"  returned with d=0: {cit_real_ok/q:.3e} cm^-2 eV^-1")
print(f"  returned with d=0.05: {cit_real/q:.3e} cm^-2 eV^-1")
print(f"  formula with d=0.05: {formula_real/q:.3e} cm^-2 eV^-1")
print(f"Coefficient kappa near flat band: {flat_band_coefficient:.4f}")
print("Scan: psi (V), Cs (nF/cm2), kappa, Dit at d=0.05 (cm^-2 eV^-1)")
for psi, cs, kappa, dit in scan:
    print(f"  {psi:.2f}  {cs*1e9:.2f}  {kappa:.4f}  {dit:.3e}")
print("Oxide thickness (nm), first-order Dit at d=0.05 (cm^-2 eV^-1)")
for thickness in (5.0, 10.0, 20.0, 50.0):
    value = -d_example * (eps_ox / (thickness * 1e-7) + cs_main) / q
    print(f"  {thickness:.0f}  {value:.3e}")
print(f"Boron dip at interface: {100*dip:.0f} %; decay: {decay*1e7:.0f} nm")
print(f"  doping deficit at W: {100*(1-profile(width)/doping):.2f} %")
print(f"  false Dit from dip, sharp edge, N'=N: {cit_graded/q:.3e} cm^-2 eV^-1")
print(f"Rough inputs: ni {n_i:.0e}, Nv {n_v:.0e} cm^-3")
print(f"Rough boron level depth: {boron_depth*1e3:.0f} meV")
print(f"Surface electrons at psi=0.50 V: {n_surface:.2e} cm^-3")
print(f"  their approximate static capacitance / q: {minority_dit:.1e} cm^-2 eV^-1")
print(f"Un-ionized boron in neutral bulk: {100*(1-ionized):.2f} %")
print(f"Degeneracy correction N/(2^1.5 Nv): {degeneracy:.1e}")
print(f"Oxide field at psi=0.50 V: {field_ox:.3f} MV/cm")
print(f"Silicon surface field at psi=0.50 V: {field_si:.3f} MV/cm")
print("finished without a failed check")
```

Output:

```
Temperature: 300 K; kT/q: 25.852 mV
Relative permittivity Si, SiO2: 11.7, 3.9
True doping N: 1.00e+16 cm^-3
Assumed doping: 1.050e+16 cm^-3; d = 0.05
Oxide thickness: 10.0 nm; Cox: 345.31 nF/cm2
Band bending psi: 0.350 V; u = 13.54
Gate voltage from flat band: 0.4450 V
Measured C: 44.132 nF/cm2
Cs: 50.598 nF/cm2; depletion width: 204.7 nm
Cs, depletion formula: 50.598 nF/cm2
Cox+Cs: 395.91 nF/cm2
Extracted psi: 0.36621 V; formula: 0.36621 V
Returned Cit, d=+0.05: -18.848 nF/cm2
Formula -d/(1+d)(Cox+Cs): -18.853 nF/cm2
First order -d(Cox+Cs): -19.796 nF/cm2
Returned Dit, d=+0.05: -1.176e+11 cm^-2 eV^-1
First-order Dit: -1.236e+11 cm^-2 eV^-1
Returned Cit, d=-0.05: 20.827 nF/cm2
Returned Dit, d=-0.05: 1.300e+11 cm^-2 eV^-1
Remainder ratio when d doubles (0.02 to 0.04): 3.922
d giving |Dit error| 1e10 cm^-2 eV^-1: 0.405 %
Doping from 1/C^2 slope: 1.0000e+16 cm^-3
False Dit, Cox 5% high, d=0: 1.2e+07 cm^-2 eV^-1
True Dit in second device: 1.00e+11 cm^-2 eV^-1
  returned with d=0: 1.000e+11 cm^-2 eV^-1
  returned with d=0.05: -2.240e+10 cm^-2 eV^-1
  formula with d=0.05: -2.243e+10 cm^-2 eV^-1
Coefficient kappa near flat band: 0.2501
Scan: psi (V), Cs (nF/cm2), kappa, Dit at d=0.05 (cm^-2 eV^-1)
  0.05  147.58  0.4822  -7.259e+10
  0.10  103.21  0.7297  -9.913e+10
  0.20  69.00  0.9687  -1.198e+11
  0.35  50.60  0.9996  -1.176e+11
  0.50  41.84  1.0000  -1.151e+11
Oxide thickness (nm), first-order Dit at d=0.05 (cm^-2 eV^-1)
  5  -2.313e+11
  10  -1.236e+11
  20  -6.967e+10
  50  -3.734e+10
Boron dip at interface: 10 %; decay: 100 nm
  doping deficit at W: 1.29 %
  false Dit from dip, sharp edge, N'=N: -3.189e+10 cm^-2 eV^-1
Rough inputs: ni 1e+10, Nv 3e+19 cm^-3
Rough boron level depth: 45 meV
Surface electrons at psi=0.50 V: 2.51e+12 cm^-3
  their approximate static capacitance / q: 6.6e+07 cm^-2 eV^-1
Un-ionized boron in neutral bulk: 0.75 %
Degeneracy correction N/(2^1.5 Nv): 1.2e-04
Oxide field at psi=0.50 V: 0.115 MV/cm
Silicon surface field at psi=0.50 V: 0.038 MV/cm
finished without a failed check
```
